# Sliding ferroelectrics switch by moving walls, not by simultaneous layer shift: verification in Python

```python
"""Sliding ferroelectric bilayer: reversal by a moving stacking wall.

Result under test: uniform sliding needs the field Fc = 2 V0/P0 and a barrier
proportional to area, while a wall of half-width scale ell and energy sigma per
length moves at any nonzero field F in a pin-free continuum, and only a narrow
strip slides at a time. Its overdamped speed is v = pi^2 P0 F ell/(Gamma d^2),
which holds with inertia only while v is well below the sound speed sqrt(K/M).
Symbols: u relative slide (0 = up, d = down), theta = pi u/d,
V0 stacking barrier per area, P0 dipole per area, K stiffness for u,
M inertia for u, Gamma = M/tau friction, L flake side.
Working units: eV, angstrom, ps, volt, elementary charge.
Material inputs are rough typical values for parallel-stacked WSe2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.optimize import minimize, minimize_scalar

pi = np.pi
e = const.e
MV_CM = 0.01                      # 1 MV/cm in V/angstrom

# rough material inputs and chosen model inputs
a = 3.3                           # lattice constant
shear_mod, long_mod = 3.0, 7.5    # 2D moduli of one layer, eV/A^2
V0 = 0.0015                       # eV/A^2
step_V = 0.06                     # potential step across the bilayer, V
tau = 10.0                        # damping time, ps (chosen)
L = 1.0e4                         # flake side, A
F = 1.0 * MV_CM
T = 300.0
hbn_breakdown, hbn_eps = 10.0, 3.5    # MV/cm and relative permittivity
pin_energy, pin_spacing = 0.05, 1000.0  # eV, A (chosen)

# derived parameters
d = a / np.sqrt(3)
inv_eps0 = e / const.epsilon_0 * 1e10         # V A / e
P0 = step_V / inv_eps0                        # e/A
K = shear_mod / 2
cell_area = np.sqrt(3) / 2 * a**2
layer_density = (183.84 + 2 * 78.971) * const.atomic_mass / (cell_area * 1e-20)
M = layer_density / 2 * 1e4 / e * 1e-20       # eV ps^2/A^4
Gamma = M / tau
kT = const.k * T / e
ell = d / pi * np.sqrt(K / (2 * V0))
sigma = 4 * V0 * ell
Fc = 2 * V0 / P0


def wall_speed(field):
    return pi**2 * P0 * field * ell / (Gamma * d**2)


# dipole sheet: potential step from summing the dipoles of a wide sheet
sheet = quad(lambda r: r / (r * r + 1)**1.5, 0, np.inf)[0]
assert abs(P0 * inv_eps0 * sheet / step_V - 1) < 1e-6

# strain sharing between two layers at fixed relative strain
rel = 1.0
shared = minimize_scalar(
    lambda s: 0.5 * shear_mod * (s**2 + (s - rel)**2)).fun
assert abs(shared / (0.5 * K * rel**2) - 1) < 1e-6

# uniform barrier against a direct scan of the energy
angles = np.linspace(0, pi, 200001)
for ratio in (0.1, 0.5, 0.8):
    density = V0 * np.sin(angles)**2 + P0 * ratio * Fc * np.cos(angles)
    assert abs((density.max() - density[0]) / (V0 * (1 - ratio)**2) - 1) < 1e-5


def centred_barrier(length, n=200):
    """Least energy per width with theta = pi/2 at the flake centre."""
    h = length / 2 / n
    weight = np.full(n + 1, h)
    weight[0] = weight[-1] = h / 2
    stiff = K * (d / pi)**2

    def energy(free):
        th = np.concatenate(([pi / 2], free))
        dth = np.diff(th)
        val = stiff / 2 * np.sum(dth**2) / h
        val += V0 * np.sum(weight * np.sin(th)**2)
        grad = V0 * weight * np.sin(2 * th)
        grad[1:] += stiff * dth / h
        grad[:-1] -= stiff * dth / h
        return val / (V0 * ell), grad[1:] / (V0 * ell)

    start = pi / 2 * (1 - np.arange(1, n + 1) / n)
    res = minimize(energy, start, jac=True, method="L-BFGS-B",
                   options=dict(maxiter=20000, maxfun=40000,
                                ftol=1e-14, gtol=1e-8, maxcor=30))
    return 2 * res.fun * V0 * ell


# one slide component varying only along x, so no flake rotation:
# below pi*ell the barrier is uniform, above it is lower, then tends to sigma
L_cross = pi * ell
assert abs(centred_barrier(0.9 * L_cross) / (V0 * 0.9 * L_cross) - 1) < 1e-3
assert centred_barrier(1.1 * L_cross) < 0.995 * V0 * 1.1 * L_cross
assert abs(centred_barrier(40 * ell) / sigma - 1) < 5e-3  # grid error

# time integration of the overdamped sliding equation with free ends
dx = 0.1 * ell
x = np.arange(401) * dx
t0 = Gamma * d**2 / (2 * V0 * pi**2)


def sliding_rate(t, u, field):
    lap = np.empty_like(u)
    lap[1:-1] = u[2:] - 2 * u[1:-1] + u[:-2]
    lap[0] = 2 * (u[1] - u[0])
    lap[-1] = 2 * (u[-2] - u[-1])
    th = pi * u / d
    force = K * lap / dx**2 - V0 * pi / d * np.sin(2 * th)
    return (force + field * P0 * pi / d * np.sin(th)) / Gamma


def evolve(u_start, field, times):
    sol = solve_ivp(sliding_rate, (0, times[-1]), u_start, method="LSODA",
                    t_eval=times, args=(field,), rtol=1e-8, atol=1e-10,
                    lband=1, uband=1)
    assert sol.success
    return sol.y.T


strip = 2 * ell * np.arccosh(10)
wide_wall = 2 * d / pi * np.arctan(np.exp(-(x - 12 * ell) / (1.5 * ell)))
sim_ratio = []
for field in (F, 0.3 * Fc):
    times = np.array([20.0, 30.0, 40.0]) * t0
    states = evolve(wide_wall, field, times)
    mean_p = [trapezoid(np.cos(pi * u / d), x) / x[-1] for u in states]
    rates = -np.diff(mean_p) / np.diff(times) * x[-1] / 2
    assert np.allclose(rates, wall_speed(field), rtol=0.01)
    sim_ratio.append(rates[-1] / wall_speed(field))
    rate = np.abs(sliding_rate(0, states[-1], field))
    moving = np.count_nonzero(rate > 0.1 * rate.max()) * dx
    assert abs(moving - strip) < 2.5 * dx
    assert states[-1][-1] < 1e-3 * d          # far side has not slid

# without a wall the flake switches only above Fc
nearly_up = np.full_like(x, 0.05 * d / pi)
end_time = np.array([150 * t0])
assert evolve(nearly_up, 0.9 * Fc, end_time)[0].max() < 1e-3 * d
assert evolve(nearly_up, 1.1 * Fc, end_time)[0].min() > 0.999 * d

# circular nucleus: quadrature of the full energy, largest over the radius
F_test = Fc / 30
r = np.linspace(0, 80 * ell, 16001)


def disc_energy(R):
    z = (r - R) / ell
    cos_th = np.tanh(z)
    dens = 2 * V0 / np.cosh(z)**2 + P0 * F_test * (cos_th - 1)
    return trapezoid(2 * pi * r * dens, r)


best = minimize_scalar(lambda R: -disc_energy(R), method="bounded",
                       bounds=(10 * ell, 60 * ell))
R_test = sigma / (2 * P0 * F_test)
assert abs(best.x / R_test - 1) < 0.01
assert abs(-best.fun / (pi * sigma * R_test) - 1) < 0.005
R_star = sigma / (2 * P0 * F)
nucleus = pi * sigma * R_star

# wall entering a square flake at a corner: scan over the reversed area
area = np.linspace(0, L**2, 400001)
shortest = np.minimum(np.sqrt(pi * area), np.sqrt(pi * (L**2 - area)))
shortest = np.minimum(shortest, L)
corner_scan = np.max(sigma * shortest - 2 * P0 * F * area)
corner = sigma * L - 2 * P0 * F * L**2 / pi
assert R_star > 2 * L / pi
assert abs(corner_scan / corner - 1) < 1e-4


# neglected effect: lattice pinning, energy density sampled on atomic rows
def lattice_ripple(width, row):
    k = 2 * pi / row
    return 8 * V0 * pi * k * width**2 / np.sinh(pi * k * width / 2)


row = a / 2
n_rows = np.arange(-60, 61)
sums = [row * np.sum(2 * V0 / np.cosh(n_rows - s)**2) for s in (0.0, 0.5)]
assert abs((sums[0] - sums[1]) / lattice_ripple(row, row) - 1) < 1e-3

# neglected effect: defect pinning, well -pin_energy*sech^2(X/ell)
X = np.linspace(-5, 5, 100001)
slope = np.max(np.abs(np.gradient(1 / np.cosh(X)**2, X)))
assert abs(slope / (4 / (3 * np.sqrt(3))) - 1) < 1e-5
F_pin = pin_energy * slope / ell / (2 * P0 * pin_spacing)


# neglected effect: stray field, dipole pairs across the wall
def pair_density(s):
    along = quad(lambda q: (1 + q * q)**-1.5, -np.inf, np.inf)[0] / s**2
    return min(s, L - s) * along


pairs = quad(lambda q: pair_density(np.exp(q)) * np.exp(q),
             np.log(ell), np.log(L), points=[np.log(L / 2)])[0]
assert abs(pairs / (2 * np.log(L / (4 * ell)) + 2) - 1) < 1e-5
stray = P0 * step_V / (2 * pi) * pairs

# neglected effect: thermal fluctuation of one slide component
curv = 2 * V0 * pi**2 / d**2
q_max = np.sqrt(4 * pi / cell_area)
u2 = quad(lambda q: q / (2 * pi) * kT / (K * q * q + curv), 0, q_max)[0]
u2_formula = kT / (4 * pi * K) * np.log(1 + K * q_max**2 / curv)
assert abs(u2 / u2_formula - 1) < 1e-6


# neglected effect: first lattice harmonics instead of the sine-squared form
def V_lat(t):
    return (1 + 2 * np.cos(t))**2


def P_lat(t):
    return (2 * np.sin(t) - np.sin(2 * t)) / (1.5 * np.sqrt(3))


t_up, hh = 2 * pi / 3, 1e-3
curv_V = (V_lat(t_up + hh) + V_lat(t_up - hh) - 2 * V_lat(t_up)) / hh**2
curv_P = (P_lat(t_up + hh) + P_lat(t_up - hh) - 2 * P_lat(t_up)) / hh**2
Fc_ratio = curv_V / abs(curv_P) / 2
path = quad(lambda t: np.sqrt(V_lat(t)), t_up, 2 * t_up)[0]
path_model = quad(lambda t: abs(np.sin(1.5 * (t - t_up))), t_up, 2 * t_up)[0]
sigma_ratio = path / path_model

v = wall_speed(F)
sound = np.sqrt(K / M)
tensile = np.sqrt(long_mod / shear_mod)


def show(label, value, unit="", fmt=".3g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


print("INPUTS (rough WSe2 values or chosen model values)")
show("lattice constant", a, "angstrom")
show("layer shear modulus", shear_mod, "eV/angstrom^2")
show("layer longitudinal modulus", long_mod, "eV/angstrom^2")
show("stacking barrier V0", V0, "eV/angstrom^2")
show("potential step", step_V, "V")
show("damping time (chosen)", tau, "ps")
show("flake side", L / 10, "nm", ".0f")
show("applied field F", F / MV_CM, "MV/cm")
show("temperature", T, "K")
print("WALL AND UNIFORM SLIDING")
show("slide distance d", d, "angstrom")
show("dipole per area P0", P0, "e/angstrom")
show("stiffness K", K, "eV/angstrom^2")
show("wall scale ell", ell, "angstrom")
show("shear wall energy sigma", sigma, "eV/angstrom")
show("tensile wall energy", sigma * tensile, "eV/angstrom")
show("crossover length pi*ell without rotation", L_cross / 10, "nm")
for nm in (3, 5, 10):
    show(f"uniform barrier per width, {nm} nm", V0 * nm * 10, "eV/angstrom")
    show(f"lowest barrier per width without rotation, {nm} nm",
         centred_barrier(nm * 10.0), "eV/angstrom")
show("uniform switching field Fc", Fc / MV_CM, "MV/cm")
show("uniform barrier of flake, F=0", V0 * L**2, "eV")
show("uniform barrier of flake at F", V0 * (1 - F / Fc)**2 * L**2, "eV")
show("wall across flake, F=0", sigma * L, "eV")
show("thermal energy kT", kT, "eV")
print("MOTION AND NUCLEATION AT F")
show("wall speed", v * 100, "m/s")
show("crossing time", L / v / 1000, "ns")
show("simulated/formula overdamped speed at F", sim_ratio[0], "", ".4f")
show("simulated/formula overdamped speed at 0.3 Fc", sim_ratio[1], "", ".4f")
show("moving strip", strip / 10, "nm")
show("moving fraction of flake", 100 * strip / L, "%")
show("critical radius, wide sheet", R_star / 10, "nm")
show("nucleus barrier, wide sheet", nucleus, "eV")
show("corner-entry barrier, this flake", corner, "eV")
print("NEGLECTED EFFECTS")
show("hBN breakdown as D/eps0 (rough)", hbn_breakdown * hbn_eps, "MV/cm")
show("wall speed / sound speed", v / sound)
show("lattice ripple / wall energy", lattice_ripple(ell, row) / sigma)
show("stray energy / wall energy", stray / sigma)
show("thermal rms of one slide component / d, shear stiffness only", np.sqrt(u2) / d)
show("Fc ratio, lattice harmonics/model", Fc_ratio)
show("sigma ratio, lattice harmonics/model", sigma_ratio)
show("defect pin energy (chosen)", pin_energy, "eV")
show("defect spacing (chosen)", pin_spacing / 10, "nm")
show("athermal defect depinning field, rigid wall at rest", F_pin / MV_CM, "MV/cm")
print("all good")
```

Running it gives:

```
INPUTS (rough WSe2 values or chosen model values)
lattice constant: 3.3 angstrom
layer shear modulus: 3 eV/angstrom^2
layer longitudinal modulus: 7.5 eV/angstrom^2
stacking barrier V0: 0.0015 eV/angstrom^2
potential step: 0.06 V
damping time (chosen): 10 ps
flake side: 1000 nm
applied field F: 1 MV/cm
temperature: 300 K
WALL AND UNIFORM SLIDING
slide distance d: 1.91 angstrom
dipole per area P0: 0.000332 e/angstrom
stiffness K: 1.5 eV/angstrom^2
wall scale ell: 13.6 angstrom
shear wall energy sigma: 0.0814 eV/angstrom
tensile wall energy: 0.129 eV/angstrom
crossover length pi*ell without rotation: 4.26 nm
uniform barrier per width, 3 nm: 0.045 eV/angstrom
lowest barrier per width without rotation, 3 nm: 0.045 eV/angstrom
uniform barrier per width, 5 nm: 0.075 eV/angstrom
lowest barrier per width without rotation, 5 nm: 0.072 eV/angstrom
uniform barrier per width, 10 nm: 0.15 eV/angstrom
lowest barrier per width without rotation, 10 nm: 0.0812 eV/angstrom
uniform switching field Fc: 905 MV/cm
uniform barrier of flake, F=0: 1.5e+05 eV
uniform barrier of flake at F: 1.5e+05 eV
wall across flake, F=0: 814 eV
thermal energy kT: 0.0259 eV
MOTION AND NUCLEATION AT F
wall speed: 65.1 m/s
crossing time: 15.4 ns
simulated/formula overdamped speed at F: 0.9996
simulated/formula overdamped speed at 0.3 Fc: 0.9996
moving strip: 8.12 nm
moving fraction of flake: 0.812 %
critical radius, wide sheet: 1.23e+03 nm
nucleus barrier, wide sheet: 3.14e+03 eV
corner-entry barrier, this flake: 603 eV
NEGLECTED EFFECTS
hBN breakdown as D/eps0 (rough): 35 MV/cm
wall speed / sound speed: 0.023
lattice ripple / wall energy: 3.84e-33
stray energy / wall energy: 0.000484
thermal rms of one slide component / d, shear stiffness only: 0.0456
Fc ratio, lattice harmonics/model: 1.5
sigma ratio, lattice harmonics/model: 1.03
defect pin energy (chosen): 0.05 eV
defect spacing (chosen): 100 nm
athermal defect depinning field, rigid wall at rest: 0.428 MV/cm
all good
```
